## Appendix: How a ferromagnetic layer responds to a change of temperature, exchange, spin or connectivity

### Question

The model system is one insulating ferromagnetic layer of a spintronic stack, magnetically decoupled from its neighbours. Spins $S$ sit on a square lattice of spacing $a$, with

$$H=-\sum_{\langle ij\rangle}J_{ij}\,\mathbf S_i\cdot\mathbf S_j ,\qquad J_{ij}>0 .$$

Each bond is counted once. Bonds along $x$ and $y$ have exchange $J_x$ and $J_y$; there is no field and no anisotropy in spin space. The reference state has the assumed values $S=1/2$ and $J_x=J_y=J$ with $J/k_B=$ 40 K, and the temperature is $T=$ 10 K.

How do the correlation lengths $\xi_x,\xi_y$ and the susceptibility $\chi$ per site respond to each of these changes, made one at a time?

1. The layer is heated to 11 K.
2. The spin is doubled to $S=1$ at fixed $JS^2$, so $J$ falls to a quarter.
3. $J_x$ alone is multiplied by 1.1.
4. All $y$ bonds are cut, which leaves separate chains.

### Basis

In Takahashi's modified spin-wave theory the magnons are bosons with occupation $n_k=[e^{(\varepsilon_k+\Delta)/k_BT}-1]^{-1}$. The gap $\Delta>0$ is minus the chemical potential. It is fixed by zero magnetization, which requires $S$ bosons per site:

$$\frac1N\sum_k n_k=S .$$

The long-wave energy $\varepsilon_k=S a^2(J_xk_x^2+J_yk_y^2)$ is used for all $k$, and the integrals run to infinity. With $\delta=\Delta/k_BT$, the constraint for the layer becomes

$$S=-\frac{k_BT}{4\pi S\sqrt{J_xJ_y}}\ln(1-e^{-\delta}),$$

so that

$$\delta=-\ln(1-e^{-t}),\qquad t=\frac{4\pi S^2\sqrt{J_xJ_y}}{k_BT}.$$

In the Dyson–Maleev representation, with averages factorized by Wick's theorem, the constraint gives $\langle\mathbf S_0\cdot\mathbf S_r\rangle=G(r)^2$ for $r\neq0$, where $G(r)=N^{-1}\sum_k n_k\cos(\mathbf k\cdot\mathbf r)$. The singularity of $n_k$ at $\varepsilon_k=-\Delta$ sets the exponential decay of $G$. Squaring $G$ halves the decay length:

$$\xi_i=\frac a2\sqrt{\frac{J_iS}{\Delta}}\;\longrightarrow\;\frac a2\sqrt{\frac{J_iS}{k_BT}}\;e^{t/2}\qquad(e^{-t}\ll1).$$

The on-site term is $S(S+1)$. Summing the correlations over all sites gives

$$\chi=\frac{(g\mu_B)^2}{3k_BT}\,\frac1N\sum_k n_k(n_k+1)=\frac{(g\mu_B)^2}{12\pi S\sqrt{J_xJ_y}}\,(e^t-1).$$

### Reasoning

**Heating.** At fixed $\Delta$, a higher temperature would create more than $S$ bosons per site. The gap must therefore open, and $\xi$ and $\chi$ fall. For $e^{-t}\ll1$ the logarithmic slope is $d\ln\xi/d\ln T=-(1+t)/2$. Its magnitude in the reference state is 6.78, so a small relative change of temperature is amplified by this factor.

**Larger spin at fixed $JS^2$.** Here $t$ and $\Delta$ stay put, but the stiffness $JS$ halves. Both lengths fall by $\sqrt2$. The correlated area halves while the squared correlation amplitude quadruples, so $\chi$ doubles. Length and susceptibility move in opposite directions.

**Stronger $x$ bonds.** The gap depends on $\sqrt{J_xJ_y}$, so it closes further and both lengths grow, including the one along the unchanged bonds. For $e^{-t}\ll1$ the slopes with respect to $\ln J_x$ are $1/2+t/4$ for $\ln\xi_x$ and $t/4$ for $\ln\xi_y$.

**Cut bonds.** As $\delta\to0$, the boson number grows as $\delta^{-1/2}$ in a chain, but as $\ln(1/\delta)$ in the layer. The chain reaches $S$ bosons per site at a larger gap, so $\xi_x$ and $\chi$ fall. Bosons cannot pass between chains, and correlations along $y$ vanish.

### Calculation

The reference layer has $t=$ 12.6 and $\xi_x=\xi_y=$ 379 $a$.

For the chain, write $j=JS/k_BT$. Expanding $n_k$ in powers of $e^{-\delta}$ and integrating over $k_x$ gives

$$2S\sqrt{\pi j}=\mathrm{Li}_{1/2}(e^{-\delta}),\qquad
\chi=\frac{(g\mu_B)^2}{3k_BT}\,\frac{\mathrm{Li}_{-1/2}(e^{-\delta})}{2\sqrt{\pi j}} .$$

The root is $\delta=$ 0.204, which gives $\xi_x=$ 1.57 $a$.

Each entry below is the new value divided by the reference value.

| Change | $\xi_x$ | $\xi_y$ | $\chi$ |
|---|---|---|---|
| 1. Heating | 0.539 | 0.539 | 0.319 |
| 2. $S$ doubled, $JS^2$ fixed | 0.707 | 0.707 | 2.00 |
| 3. $J_x$ raised | 1.43 | 1.36 | 1.76 |
| 4. $y$ bonds cut | 0.00414 | no correlation | 1.65 × 10⁻⁴ |

The signs agree with the reasoning in every row.

For $T\to0$ at fixed $J$ and $S$, $\mathrm{Li}_{1/2}(e^{-\delta})\to\sqrt{\pi/\delta}$ and $\mathrm{Li}_{-1/2}(e^{-\delta})\to\tfrac12\sqrt\pi\,\delta^{-3/2}$. The chain then obeys

$$\Delta\to\frac{(k_BT)^2}{4JS^3},\qquad \xi_x\to\frac{JS^2a}{k_BT},\qquad \chi\to\frac{2JS^4(g\mu_B)^2}{3(k_BT)^2}.$$

Cutting the bonds thus replaces the exponential growth of the correlation length on cooling by growth as $1/T$.